# Why oxide thicknesses from successive oxidation steps do not add: verification in Python

```python
"""Two successive steam oxidations of silicon: do their thicknesses add?

Result under test: if recipes 1 and 2 alone grow X1 and X2 on bare silicon,
then recipe 2 after recipe 1 gives x12 with
    x12^2 + A2*x12 = X1^2 + A2*X1 + B2*t2,
    X1 + X2 - x12 = 2*X1*X2/(A2 + X1 + X2 + x12) > 0.
A (nm) and B (nm^2/min) are the linear-parabolic growth parameters:
A = 2D(1/h + 1/k), B = 2D C*/N, with D the oxidant diffusivity in oxide,
h the gas-side transfer coefficient, k the interface reaction coefficient,
C* the oxidant solubility and N the oxidant needed per volume of oxide.
Lengths are in nm and times in min. Material parameters are rough values.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import k as boltzmann, e as charge


def closed_form(start, A, B, minutes):
    """Thickness from the integrated growth law."""
    return -A / 2 + np.sqrt(A**2 / 4 + start**2 + A * start + B * minutes)


def network_rate(old, new, A, B, permeability=1.0, gas_share=0.2):
    """Growth rate from node balances in a discretized two-layer oxide.

    Units of conductance are chosen so that D = 1 in new oxide and C* = 1.
    permeability is D in the old layer relative to D in the new layer.
    """
    cells = 3
    gas = 2 / (gas_share * A)
    reaction = 2 / ((1 - gas_share) * A)
    links = [gas]
    if old > 0:
        links += [permeability * cells / old] * cells
    links += [cells / new] * cells + [reaction]
    g = np.array(links)
    matrix = (np.diag(g[:-1] + g[1:])
              - np.diag(g[1:-1], 1) - np.diag(g[1:-1], -1))
    source = np.zeros(len(g) - 1)
    source[0] = gas
    concentration = np.linalg.solve(matrix, source)
    return B / 2 * reaction * concentration[-1]


def network_growth(old, A, B, minutes, permeability=1.0):
    """Total thickness by time integration of the node-balance flux."""
    seed = 1e-3  # nm of new oxide, avoids a cell of zero width
    answer = solve_ivp(
        lambda t, y: [network_rate(old, y[0], A, B, permeability)],
        (0, minutes), [seed], method="LSODA", rtol=1e-8, atol=1e-8)
    assert answer.success
    return old + answer.y[0, -1]


def transient_growth(old, A, B, minutes, solubility_ratio):
    """Moving-boundary diffusion, starting without dissolved oxidant.

    The position z in the oxide is scaled by the current thickness.
    solubility_ratio is C*/N; newly formed oxide also stores oxidant.
    """
    n, gas_share = 40, 0.2
    ds = 1 / n
    s = np.linspace(0, 1, n + 1)
    D = B / (2 * solubility_ratio)
    h = 2 * D / (gas_share * A)
    k = 2 * D / ((1 - gas_share) * A)

    def derivative(t, y):
        u, x = y[:-1], y[-1]
        speed = solubility_ratio * k * u[-1]
        left = u[1] + 2 * ds * x * h * (1 - u[0]) / D
        right = u[-2] - 2 * ds * x * (k + speed) * u[-1] / D
        v = np.concatenate(([left], u, [right]))
        diffusion = D / x**2 * (v[2:] - 2 * u + v[:-2]) / ds**2
        moving_grid = s * speed / x * (v[2:] - v[:-2]) / (2 * ds)
        return np.append(diffusion + moving_grid, speed)

    answer = solve_ivp(derivative, (0, minutes),
                       np.append(np.zeros(n + 1), old),
                       method="BDF", rtol=1e-8, atol=1e-9)
    assert answer.success
    return answer.y[-1, -1]


# Rough, rounded parameters for steam on (100) silicon.
T1, T2 = 1273.0, 1373.0
A1, B1, t1 = 400.0, 5000.0, 40.0
A2, B2, t2 = 180.0, 9000.0, 30.0
tolerance = 0.01  # nm; covers the 0.001 nm seed and integration error

X1 = closed_form(0, A1, B1, t1)
X2 = closed_form(0, A2, B2, t2)
x12 = closed_form(X1, A2, B2, t2)
x21 = closed_form(X2, A1, B1, t1)
naive = X1 + X2
shortfall = naive - x12

# Single steps and both orders from node balances.
N1 = network_growth(0, A1, B1, t1)
N2 = network_growth(0, A2, B2, t2)
N12 = network_growth(N1, A2, B2, t2)
N21 = network_growth(N2, A1, B1, t1)
for numerical, formula in ((N1, X1), (N2, X2), (N12, x12), (N21, x21)):
    assert abs(numerical - formula) < tolerance
gap_formula = 2 * X1 * X2 / (A2 + X1 + X2 + x12)
assert abs((N1 + N2 - N12) - gap_formula) < 3 * tolerance

# Slowing at the start of step 2 and its diffusive cause.
bare_rate = network_rate(0, 1e-3, A2, B2)
covered_rate = network_rate(X1, 1e-3, A2, B2)
slowing = 1 + 2 * X1 / A2
assert abs(bare_rate / covered_rate / slowing - 1) < 1e-4
transparent = network_growth(X1, A2, B2, t2, permeability=1e6)
assert abs(transparent - naive) < tolerance

# Equivalent head start, and the extra time that restores the sum.
head_start = (X1**2 + A2 * X1) / B2
assert abs(network_growth(0, A2, B2, head_start) - X1) < tolerance
clock_error = closed_form(0, A2, B2, t1 + t2)
assert abs(clock_error - N12) > 10
extra_time = 2 * X1 * X2 / B2
assert abs(network_growth(X1, A2, B2, t2 + extra_time) - naive) < tolerance

# One recipe split into halves: times add, thicknesses do not.
half = network_growth(0, A1, B1, t1 / 2)
joined = network_growth(half, A1, B1, t1 / 2)
assert abs(joined - N1) < tolerance
assert 2 * half > joined + 10

# Reaction-limited steps add; diffusion-limited steps add in squares.
a = network_growth(0, 2e4, 1e5, 10)
b = network_growth(0, 2e4, 1e5, 20)
ab = network_growth(a, 2e4, 1e5, 20)
assert abs(ab / (a + b) - 1) < 0.01
a = network_growth(0, 1.0, B1, t1)
b = network_growth(0, 1.0, B2, t2)
ab = network_growth(a, 1.0, B2, t2)
assert abs(ab / np.hypot(a, b) - 1) < 0.01

# Bounds and the order rule for varied recipes.
random = np.random.default_rng(4)
for trial in range(6):
    small_A, large_A = random.uniform(50, 200), random.uniform(300, 800)
    Bs, Bl = random.uniform(2000, 10000, 2)
    ts, tl = random.uniform(10, 60, 2)
    xs = network_growth(0, small_A, Bs, ts)
    xl = network_growth(0, large_A, Bl, tl)
    large_last = network_growth(xs, large_A, Bl, tl)
    small_last = network_growth(xl, small_A, Bs, ts)
    assert np.hypot(xs, xl) < small_last < large_last < xs + xl

# Error of the quasi-steady assumption, also at tenfold solubility.
solubility_ratio = 7e-4
transient = transient_growth(X1, A2, B2, t2, solubility_ratio)
transient_high = transient_growth(X1, A2, B2, t2, 10 * solubility_ratio)
transient_shift = transient - x12
assert abs(transient_shift) < 2 * solubility_ratio * x12
assert 8 < (transient_high - x12) / transient_shift < 12


def scenario(a1=A1, b1=B1, a2=A2, b2=B2, start=0.0,
             ramp_B_time=0.0, permeability=1.0):
    """Final thickness and shortfall with one neglected effect included."""
    first = closed_form(start, a1, b1, t1)
    first = np.sqrt(first**2 + ramp_B_time)
    final = network_growth(first, a2, b2, t2, permeability)
    return final, first + closed_form(0, a2, b2, t2) - final


# Assumed rough sizes of effects left out of the example.
native = 2.0
old_permeability = 0.95
temperature_error = 5.0
energy_B, energy_linear = 0.8, 2.0
pressure, pressure_error = 760.0, 15.0
dry_B, ramp_minutes = 400.0, 10.0
orientation_factor, doping_factor = 1.7, 3.0
inverse_energy = charge / boltzmann * (1 / T2 - 1 / (T2 + temperature_error))
hot_B = B2 * np.exp(energy_B * inverse_energy)
hot_linear = B2 / A2 * np.exp(energy_linear * inverse_energy)
pressure_factor = 1 - pressure_error / pressure
effects = {
    f"native oxide {native:.0f} nm": scenario(start=native),
    f"old-layer D times {old_permeability:.2f}":
        scenario(permeability=old_permeability),
    f"step 2 hotter by {temperature_error:.0f} K":
        scenario(a2=hot_B / hot_linear, b2=hot_B),
    f"pressure lower by {pressure_error:.0f} Torr":
        scenario(b1=B1 * pressure_factor, b2=B2 * pressure_factor),
    f"dry ramp {ramp_minutes:.0f} min, upper bound":
        scenario(ramp_B_time=dry_B * ramp_minutes),
    f"(111), linear rate times {orientation_factor:.1f}":
        scenario(a1=A1 / orientation_factor, a2=A2 / orientation_factor),
    f"heavy n-type doping, linear rate times {doping_factor:.0f}":
        scenario(a1=A1 / doping_factor, a2=A2 / doping_factor),
}
# The correction must survive every effect considered.
assert all(gap > 0.9 * shortfall for final, gap in effects.values())

print("INPUTS (rough typical steam parameters)")
print(f"step 1: T = {T1:.0f} K, time = {t1:.0f} min")
print(f"step 1: A = {A1:.0f} nm, B = {B1:.0f} nm^2/min")
print(f"step 2: T = {T2:.0f} K, time = {t2:.0f} min")
print(f"step 2: A = {A2:.0f} nm, B = {B2:.0f} nm^2/min")
print(f"steam pressure = {pressure:.0f} Torr")
print("RESULTS")
print(f"X1, step 1 alone = {X1:.1f} nm")
print(f"X2, step 2 alone = {X2:.1f} nm")
print(f"false sum X1 + X2 = {naive:.1f} nm")
print(f"true thickness, 1 then 2 = {x12:.1f} nm")
print(f"same from node balances = {N12:.1f} nm")
print(f"shortfall = {shortfall:.1f} nm")
print(f"shortfall / false sum = {100 * shortfall / naive:.1f} percent")
print(f"oxide added by step 2 = {x12 - X1:.1f} nm")
print(f"root of summed squares = {np.hypot(X1, X2):.1f} nm")
print(f"X1^2 + A2*X1 = {X1**2 + A2 * X1:.0f} nm^2")
print(f"B2*t2 = {B2 * t2:.0f} nm^2")
print(f"head start in recipe 2 = {head_start:.2f} min")
print(f"false result from adding clock times = {clock_error:.1f} nm")
print(f"step 2 initial rate, bare = {bare_rate:.2f} nm/min")
print(f"step 2 initial rate, on X1 = {covered_rate:.2f} nm/min")
print(f"initial slowing factor = {slowing:.2f}")
print(f"result with transparent old layer = {transparent:.1f} nm")
print(f"extra step 2 time to reach sum = {extra_time:.2f} min")
print(f"total step 2 time to reach sum = {t2 + extra_time:.2f} min")
print(f"reversed order, 2 then 1 = {x21:.1f} nm")
print(f"order difference = {x21 - x12:.1f} nm")
print(f"recipe 1, one {t1 / 2:.0f} min half = {half:.1f} nm")
print(f"twice that thickness = {2 * half:.1f} nm")
print(f"two halves in succession = {joined:.1f} nm")
print("NEGLECTED EFFECTS (assumed rough sizes)")
print(f"C*/N = {solubility_ratio:.1e}")
print(f"dissolved oxidant: final shift = {transient_shift:.2f} nm")
print(f"activation energy of B = {energy_B:.1f} eV")
print(f"activation energy of B/A = {energy_linear:.1f} eV")
print(f"dry-ramp B = {dry_B:.0f} nm^2/min")
for name, (final, gap) in effects.items():
    print(f"{name}: shift {final - x12:+.1f} nm, shortfall {gap:.1f} nm")
print("all assertions hold")
```

Running it gives:

```
INPUTS (rough typical steam parameters)
step 1: T = 1273 K, time = 40 min
step 1: A = 400 nm, B = 5000 nm^2/min
step 2: T = 1373 K, time = 30 min
step 2: A = 180 nm, B = 9000 nm^2/min
steam pressure = 760 Torr
RESULTS
X1, step 1 alone = 289.9 nm
X2, step 2 alone = 437.4 nm
false sum X1 + X2 = 727.2 nm
true thickness, 1 then 2 = 553.7 nm
same from node balances = 553.7 nm
shortfall = 173.6 nm
shortfall / false sum = 23.9 percent
oxide added by step 2 = 263.8 nm
root of summed squares = 524.7 nm
X1^2 + A2*X1 = 136222 nm^2
B2*t2 = 270000 nm^2
head start in recipe 2 = 15.14 min
false result from adding clock times = 708.8 nm
step 2 initial rate, bare = 50.00 nm/min
step 2 initial rate, on X1 = 11.85 nm/min
initial slowing factor = 4.22
result with transparent old layer = 727.2 nm
extra step 2 time to reach sum = 28.17 min
total step 2 time to reach sum = 58.17 min
reversed order, 2 then 1 = 578.6 nm
order difference = 24.9 nm
recipe 1, one 20 min half = 174.2 nm
twice that thickness = 348.3 nm
two halves in succession = 289.9 nm
NEGLECTED EFFECTS (assumed rough sizes)
C*/N = 7.0e-04
dissolved oxidant: final shift = -0.07 nm
activation energy of B = 0.8 eV
activation energy of B/A = 2.0 eV
dry-ramp B = 400 nm^2/min
native oxide 2 nm: shift +0.5 nm, shortfall 173.9 nm
old-layer D times 0.95: shift -6.1 nm, shortfall 179.7 nm
step 2 hotter by 5 K: shift +6.5 nm, shortfall 176.1 nm
pressure lower by 15 Torr: shift -6.5 nm, shortfall 171.0 nm
dry ramp 10 min, upper bound: shift +4.0 nm, shortfall 176.3 nm
(111), linear rate times 1.7: shift +47.7 nm, shortfall 212.7 nm
heavy n-type doping, linear rate times 3: shift +81.6 nm, shortfall 240.7 nm
all assertions hold
```
